**Clamped tetragonal film: thickness slope from free-energy minimisation**

The program computes the thickness t of a clamped c-axis film by minimising a quasi-harmonic free energy over c, and compares its slope with d ln t/dT = α_c + 2(C₁₃/C₃₃)(α_a − α_s). Here α_a and α_c are the free film's expansion coefficients, α_s is that of the substrate, and C₁₃ and C₃₃ are isothermal stiffnesses. It asserts agreement to one part in a million at the stress-free temperature, where both sides print as 14.62795 ppm/K, and asserts that a single factor C₁₃/C₃₃ fails. At 300 K it asserts the same agreement for coefficients of the stressed state and for a form built from mode heat capacities, while free-film coefficients give a slope 1.1 % too low. Further assertions cover the linear growth of this error with misfit, the film stress, the integrated thickness change and a quartic fit on a grid of c values. The output shows a 100 nm model film losing 0.804 nm on cooling from 900 K to 300 K, against 0.636 nm for a free film. The parameters are rough values in the regime of rutile titania on silicon, and the printed sizes of neglected effects rest on rough inputs.

## Check in Python

```python
"""
Thickness of a clamped tetragonal film from quasi-harmonic free energy.

Result under test, for a film with its c axis normal to the substrate:
    d ln(t)/dT = alpha_c + 2 (C13/C33) (alpha_a - alpha_s)
t: film thickness (fixed number of cells), alpha_a, alpha_c: expansion
coefficients of the free film, alpha_s: expansion coefficient of the substrate,
C13, C33: isothermal stiffnesses. With free-film coefficients it is exact where
the film is stress free; with coefficients of the stressed state (expansion at
constant in-plane stress) it is exact at every temperature.

Strains are logarithmic: x = ln(a/a0) in the plane, z = ln(c/c0) normal to it.
Energies in eV per cell, lengths in nm, temperatures in K, stresses in GPa.
The parameters are rough values in the regime of rutile titania on silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

KB = const.k / const.e                    # eV/K
GPA = 1e9 * 1e-27 / const.e               # eV/nm^3 in one GPa

# static lattice
A0, C0 = 0.458, 0.295                     # nm
V0 = A0**2 * C0
C_STATIC = np.array([[270., 175., 147.],
                     [175., 270., 147.],
                     [147., 147., 480.]])  # GPa
SOFTENING = 1.5                           # cubic term of the static energy

# 18 vibrational branches: one Debye group of 3, two Einstein groups of 7 and 8
DEBYE, MIDDLE, HIGH = 0.025, 0.035, 0.065  # eV
nodes, node_weights = np.polynomial.legendre.leggauss(24)
nodes, node_weights = (nodes + 1) / 2, node_weights / 2
MODE_ENERGY = np.concatenate([DEBYE * nodes, [MIDDLE, HIGH]])
MODE_COUNT = np.concatenate([9 * node_weights * nodes**2, [7., 8.]])
GAMMA_A = np.concatenate([np.full(24, 1.0), [1.6, 1.2]])
GAMMA_C = np.concatenate([np.full(24, 1.5), [2.2, 1.8]])
GAMMA = np.array([GAMMA_A, GAMMA_A, GAMMA_C])

# substrate and process
ALPHA_LIMIT, THETA_SUB = 4.4e-6, 780.0    # 1/K, K
T_GROWTH, T_ROOM, THICKNESS = 900.0, 300.0, 100.0   # K, K, nm
AXES = np.eye(3)


def free_energy(e, T):
    """Quasi-harmonic Helmholtz energy per cell for strains e = (e1, e2, e3)."""
    static = 0.5 * V0 * GPA * (e @ C_STATIC @ e) * (1 - SOFTENING * e.sum())
    energy = MODE_ENERGY * np.exp(-(e @ GAMMA))
    thermal = energy / 2 + KB * T * np.log(-np.expm1(-energy / (KB * T)))
    return static + MODE_COUNT @ thermal


def diff(f, h):
    """Fourth-order central first derivative at zero."""
    return (8 * (f(h) - f(-h)) - (f(2 * h) - f(-2 * h))) / (12 * h)


def volume(e):
    return V0 * np.exp(e.sum())


def gradient(e, T, i):
    return diff(lambda s: free_energy(e + s * AXES[i], T), 1e-3)


def stiffness(e, T, i, j):
    """Second strain derivative of the free energy per volume, GPa."""
    second = diff(lambda s: gradient(e + s * AXES[j], T, i), 1e-3)
    return second / (volume(e) * GPA)


def relaxed_z(x, T):
    """Normal strain that minimises the free energy at in-plane strain x."""
    return brentq(lambda z: gradient(np.array([x, x, z]), T, 2),
                  -0.04, 0.05, xtol=1e-15)


def film_state(x, T):
    return np.array([x, x, relaxed_z(x, T)])


def in_plane_stress(x, T):
    e = film_state(x, T)
    return gradient(e, T, 0) / (volume(e) * GPA)


def relaxed_x(T, stress=0.0):
    """In-plane strain of an unclamped film under a given in-plane stress."""
    return brentq(lambda x: in_plane_stress(x, T) - stress,
                  -0.01, 0.03, xtol=1e-15)


def film_alphas(T, stress=0.0):
    alpha_a = diff(lambda d: relaxed_x(T + d, stress), 10.0)
    alpha_c = diff(lambda d: relaxed_z(relaxed_x(T + d, stress), T + d), 10.0)
    return alpha_a, alpha_c


def substrate_strain(T, T_ref):
    """ln[a_s(T)/a_s(T_ref)]"""
    occupation = lambda t: 1 / np.expm1(THETA_SUB / t)
    return ALPHA_LIMIT * THETA_SUB * (occupation(T) - occupation(T_ref))


def substrate_alpha(T):
    u = THETA_SUB / T
    return ALPHA_LIMIT * (u / 2 / np.sinh(u / 2))**2


def slope_formula(alpha_a, alpha_c, alpha_s, ratio, factor=2):
    return alpha_c + factor * ratio * (alpha_a - alpha_s)


def free_film_prediction(T):
    e = film_state(relaxed_x(T), T)
    ratio = stiffness(e, T, 0, 2) / stiffness(e, T, 2, 2)
    return slope_formula(*film_alphas(T), substrate_alpha(T), ratio)


def mode_slope(e, T):
    """Clamped slope from mode heat capacities, without free-film expansion."""
    u = MODE_ENERGY * np.exp(-(e @ GAMMA)) / (KB * T)
    heat = KB * (u / 2 / np.sinh(u / 2))**2
    drive = MODE_COUNT @ (GAMMA_C * heat) / (volume(e) * GPA)
    return ((drive - 2 * stiffness(e, T, 0, 2) * substrate_alpha(T))
            / stiffness(e, T, 2, 2))


X_GROWTH = relaxed_x(T_GROWTH)


def clamped_x(T):
    return X_GROWTH + substrate_strain(T, T_GROWTH)


def clamped_slope(T):
    return diff(lambda d: relaxed_z(clamped_x(T + d), T + d), 10.0)


def close(p, q, tol):
    return abs(p - q) <= tol * abs(q)


# substrate law: the expansion coefficient is the derivative of ln a_s
for T in (T_ROOM, T_GROWTH):
    assert close(diff(lambda d: substrate_strain(T + d, T), 2.0),
                 substrate_alpha(T), 1e-6)

# the stationary point is the minimum found by a search on the energy itself
for T in (T_ROOM, T_GROWTH):
    x = clamped_x(T)
    search = minimize_scalar(lambda z: free_energy(np.array([x, x, z]), T),
                             bounds=(-0.02, 0.04), method="bounded",
                             options={"xatol": 1e-10})
    assert abs(search.x - relaxed_z(x, T)) < 1e-6

# stress-free temperature: the stated formula must hold exactly
e_hot = film_state(X_GROWTH, T_GROWTH)
aa_hot, ac_hot = film_alphas(T_GROWTH)
c13_hot = stiffness(e_hot, T_GROWTH, 0, 2)
c33_hot = stiffness(e_hot, T_GROWTH, 2, 2)
as_hot = substrate_alpha(T_GROWTH)
slope_hot = clamped_slope(T_GROWTH)
formula_hot = slope_formula(aa_hot, ac_hot, as_hot, c13_hot / c33_hot)
single_hot = slope_formula(aa_hot, ac_hot, as_hot, c13_hot / c33_hot, factor=1)
assert close(formula_hot, slope_hot, 1e-6)
assert not close(single_hot, slope_hot, 0.03)
assert close(mode_slope(e_hot, T_GROWTH), slope_hot, 1e-6)

# room temperature: stressed film
x_cold = clamped_x(T_ROOM)
e_cold = film_state(x_cold, T_ROOM)
stress_cold = in_plane_stress(x_cold, T_ROOM)
slope_cold = clamped_slope(T_ROOM)
free_cold = free_film_prediction(T_ROOM)
aa_cold, ac_cold = film_alphas(T_ROOM)
aa_load, ac_load = film_alphas(T_ROOM, stress_cold)
ratio_load = stiffness(e_cold, T_ROOM, 0, 2) / stiffness(e_cold, T_ROOM, 2, 2)
local_cold = slope_formula(aa_load, ac_load, substrate_alpha(T_ROOM), ratio_load)
mode_cold = mode_slope(e_cold, T_ROOM)
assert close(local_cold, slope_cold, 1e-6)
assert close(mode_cold, slope_cold, 1e-6)
assert not close(free_cold, slope_cold, 1e-4)

# film stress against the linear estimate from free-film stiffnesses
x_free = relaxed_x(T_ROOM)
e_free = film_state(x_free, T_ROOM)
c11, c12, c13, c33 = [stiffness(e_free, T_ROOM, i, j)
                      for i, j in ((0, 0), (0, 1), (0, 2), (2, 2))]
biaxial = c11 + c12 - 2 * c13**2 / c33
misfit = x_cold - x_free
stress_linear = biaxial * misfit
assert close(stress_linear, stress_cold, 0.03)

# error of the free-film coefficients grows linearly with misfit
T_MID = 600.0
x_mid, reference_mid = relaxed_x(T_MID), free_film_prediction(T_MID)


def misfit_error(m):
    path = lambda d: x_mid + m + substrate_strain(T_MID + d, T_MID)
    return diff(lambda d: relaxed_z(path(d), T_MID + d), 10.0) - reference_mid


error_1, error_2 = misfit_error(1e-3), misfit_error(2e-3)
assert abs(misfit_error(0.0)) < 1e-6 * reference_mid
assert abs(error_2 / error_1 - 2) < 0.1

# thickness change over the whole cooling, direct and from integrated formula
z_hot = e_hot[2]
thickness = lambda T: THICKNESS * np.exp(relaxed_z(clamped_x(T), T) - z_hot)
gl_x, gl_w = np.polynomial.legendre.leggauss(8)
span = T_GROWTH - T_ROOM
gl_T = T_ROOM + span * (gl_x + 1) / 2
log_change = span / 2 * sum(w * free_film_prediction(T) for w, T in zip(gl_w, gl_T))
change_direct = THICKNESS - thickness(T_ROOM)
change_formula = THICKNESS * (1 - np.exp(-log_change))
change_free = THICKNESS * (1 - np.exp(e_free[2] - z_hot))
assert close(change_formula, change_direct, 0.02)

# tabulated algorithm: seven values of c, polynomial in ln c, minimum of the fit
GRID = np.linspace(-0.005, 0.025, 7)


def fitted_z(T, degree):
    x = clamped_x(T)
    values = [free_energy(np.array([x, x, z]), T) for z in GRID]
    slope = np.polynomial.Polynomial.fit(GRID, values, degree).deriv()
    return brentq(slope, GRID[0], GRID[-1], xtol=1e-15)


fit_error = {n: diff(lambda d: fitted_z(T_GROWTH + d, n), 10.0) / slope_hot - 1
             for n in (2, 4)}
assert abs(fitted_z(T_GROWTH, 4) - z_hot) < 1e-7
assert abs(fit_error[4]) < 1e-4 < abs(fit_error[2])

# sizes of neglected effects (rough inputs)
SUB_MODULUS, SUB_THICKNESS = 180.0, 0.5e6          # GPa, nm
CRACK_FACTOR, CRACK_RESISTANCE = 2.0, 4.0          # none, J/m^2
ANH_SHIFT, ANH_STRAIN = 2e-5, 3.0                  # 1/K, none
yielding = 4 * biaxial * THICKNESS / (SUB_MODULUS * SUB_THICKNESS)
plane_modulus = c11 - c13**2 / c33
crack_drive = CRACK_FACTOR * stress_cold**2 / plane_modulus * THICKNESS  # GPa nm = J/m^2
crack_thickness = THICKNESS * CRACK_RESISTANCE / crack_drive
anharmonic = (MODE_COUNT.sum() * KB * T_GROWTH * ANH_SHIFT * ANH_STRAIN
              / (volume(e_hot) * GPA * c33_hot))

P = 1e6


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"static cell a0, c0: {A0:.3f}, {C0:.3f} nm")
print("static C11, C12, C13, C33:", C_STATIC[0, 0], C_STATIC[0, 1],
      C_STATIC[0, 2], C_STATIC[2, 2], "GPa")
print(f"static cubic softening coefficient: {SOFTENING}")
print(f"mode energies (Debye cutoff x3, x7, x8): {DEBYE*1e3:.0f}, "
      f"{MIDDLE*1e3:.0f}, {HIGH*1e3:.0f} meV")
print("in-plane mode gammas:", GAMMA_A[0], GAMMA_A[-2], GAMMA_A[-1])
print("normal mode gammas:", GAMMA_C[0], GAMMA_C[-2], GAMMA_C[-1])
print(f"substrate law: limit {ALPHA_LIMIT*P:.1f} ppm/K, theta {THETA_SUB:.0f} K")
print(f"growth and room temperature: {T_GROWTH:.0f}, {T_ROOM:.0f} K")
show("film a at growth", A0 * np.exp(X_GROWTH), "nm", 6)
show("film c at growth", C0 * np.exp(z_hot), "nm", 6)
show("clamped a at 300 K", A0 * np.exp(x_cold), "nm", 6)
show("clamped c at 300 K", C0 * np.exp(e_cold[2]), "nm", 6)
show("free a at 300 K", A0 * np.exp(x_free), "nm", 6)
show("free c at 300 K", C0 * np.exp(e_free[2]), "nm", 6)
for T in (300., 450., 600., 750., 900.):
    show(f"clamped thickness at {T:.0f} K", thickness(T), "nm")
show("900 K alpha_a", aa_hot * P, "ppm/K")
show("900 K alpha_c", ac_hot * P, "ppm/K")
show("900 K alpha_s", as_hot * P, "ppm/K")
print(f"900 K C13, C33: {c13_hot:.2f}, {c33_hot:.2f} GPa")
show("900 K slope by minimisation", slope_hot * P, "ppm/K", 5)
show("900 K slope by formula", formula_hot * P, "ppm/K", 5)
show("900 K slope with one C13/C33 only", single_hot * P, "ppm/K")
print(f"300 K free alpha_a, alpha_c: {aa_cold*P:.4f}, {ac_cold*P:.4f} ppm/K")
show("300 K alpha_s", substrate_alpha(T_ROOM) * P, "ppm/K")
print(f"300 K free C11, C12, C13, C33: {c11:.2f}, {c12:.2f}, {c13:.2f}, {c33:.2f} GPa")
show("300 K slope by minimisation", slope_cold * P, "ppm/K", 5)
show("300 K slope, free-film coefficients", free_cold * P, "ppm/K", 5)
print(f"300 K constant-stress alpha_a, alpha_c: {aa_load*P:.4f}, {ac_load*P:.4f} ppm/K")
show("300 K stressed-state C13/C33", ratio_load, "", 5)
show("300 K slope, stressed-state coefficients", local_cold * P, "ppm/K", 5)
show("300 K slope from mode heat capacities", mode_cold * P, "ppm/K", 5)
show("300 K misfit strain", misfit * 100, "%")
print(f"300 K film stress, full and linear: {stress_cold:.4f}, {stress_linear:.4f} GPa")
print(f"600 K slope error at misfit 0.1 %, 0.2 %: {error_1*P:.4f}, {error_2*P:.4f} ppm/K")
show("thickness loss on cooling, minimisation", change_direct, "nm", 5)
show("thickness loss on cooling, integrated formula", change_formula, "nm", 5)
show("thickness loss on cooling, free film", change_free, "nm", 5)
print(f"grid of ln(c/c0): {GRID[0]} to {GRID[-1]}, {len(GRID)} points")
print(f"900 K relative slope error, quadratic fit: {fit_error[2]*100:.3f} %")
print(f"900 K relative slope error, quartic fit: {fit_error[4]*100:.1e} %")
print(f"rough substrate modulus, thickness: {SUB_MODULUS:.0f} GPa, {SUB_THICKNESS/1e6:.1f} mm")
show("misfit taken up by substrate", yielding * 100, "%", 3)
print(f"rough crack factor, resistance: {CRACK_FACTOR:.0f}, {CRACK_RESISTANCE:.0f} J/m^2")
show("channel-crack driving force", crack_drive, "J/m^2", 3)
show("thickness at which cracks could run", crack_thickness, "nm", 0)
print(f"rough anharmonic shift, strain factor: {ANH_SHIFT*P:.0f} ppm/K, {ANH_STRAIN:.0f}")
show("900 K slope change by explicit anharmonicity", anharmonic * P, "ppm/K", 2)
print("every check passed")
```

Printed output:

```
static cell a0, c0: 0.458, 0.295 nm
static C11, C12, C13, C33: 270.0 175.0 147.0 480.0 GPa
static cubic softening coefficient: 1.5
mode energies (Debye cutoff x3, x7, x8): 25, 35, 65 meV
in-plane mode gammas: 1.0 1.6 1.2
normal mode gammas: 1.5 2.2 1.8
substrate law: limit 4.4 ppm/K, theta 780 K
growth and room temperature: 900, 300 K
film a at growth: 0.461829 nm
film c at growth: 0.298138 nm
clamped a at 300 K: 0.460807 nm
clamped c at 300 K: 0.295741 nm
free a at 300 K: 0.459487 nm
free c at 300 K: 0.296244 nm
clamped thickness at 300 K: 99.1958 nm
clamped thickness at 450 K: 99.3772 nm
clamped thickness at 600 K: 99.5755 nm
clamped thickness at 750 K: 99.7840 nm
clamped thickness at 900 K: 100.0000 nm
900 K alpha_a: 9.4125 ppm/K
900 K alpha_c: 11.6834 ppm/K
900 K alpha_s: 4.1346 ppm/K
900 K C13, C33: 119.06, 426.80 GPa
900 K slope by minimisation: 14.62795 ppm/K
900 K slope by formula: 14.62795 ppm/K
900 K slope with one C13/C33 only: 13.1557 ppm/K
300 K free alpha_a, alpha_c: 6.8396, 8.6164 ppm/K
300 K alpha_s: 2.5779 ppm/K
300 K free C11, C12, C13, C33: 257.73, 165.24, 137.09, 460.58 GPa
300 K slope by minimisation: 11.27943 ppm/K
300 K slope, free-film coefficients: 11.15336 ppm/K
300 K constant-stress alpha_a, alpha_c: 7.1102, 8.6126 ppm/K
300 K stressed-state C13/C33: 0.29421
300 K slope, stressed-state coefficients: 11.27943 ppm/K
300 K slope from mode heat capacities: 11.27943 ppm/K
300 K misfit strain: 0.2870 %
300 K film stress, full and linear: 0.9667, 0.9798 GPa
600 K slope error at misfit 0.1 %, 0.2 %: 0.0506, 0.1017 ppm/K
thickness loss on cooling, minimisation: 0.80421 nm
thickness loss on cooling, integrated formula: 0.79991 nm
thickness loss on cooling, free film: 0.63555 nm
grid of ln(c/c0): -0.005 to 0.025, 7 points
900 K relative slope error, quadratic fit: -0.265 %
900 K relative slope error, quartic fit: 1.4e-07 %
rough substrate modulus, thickness: 180 GPa, 0.5 mm
misfit taken up by substrate: 0.152 %
rough crack factor, resistance: 2, 4 J/m^2
channel-crack driving force: 0.862 J/m^2
thickness at which cracks could run: 464 nm
rough anharmonic shift, strain factor: 20 ppm/K, 3
900 K slope change by explicit anharmonicity: 0.49 ppm/K
every check passed
```
